# Optical-depth Monte Carlo for photon emission: table, time-step and cutoff biases

Take an electron that emits photons at a constant rate $W$ and feels no recoil. The photon number after a time $T$ is Poisson distributed with mean $WT$, and any scheme has to reproduce this before fields and spectra enter.

## A constant rate

The probability $S(t)$ that no photon has yet been emitted obeys $dS/dt=-WS$, so $S=e^{-\tau}$ with the optical depth $\tau=\int_0^tW\,dt'$, also for a varying rate. A target depth drawn from the density $e^{-\tau}$ exceeds $\tau$ with probability $e^{-\tau}$. Emitting at the instant when the accumulated depth reaches the target therefore reproduces $S(t)$, and a new target is then drawn.

The naive stepped version subtracts $x=W\Delta$ from the remaining depth in each step $\Delta$, emits one photon if the remainder is negative, and replaces the remainder by a new draw. We call this the discard scheme. The exponential law has no memory, so each step emits with probability $1-e^{-x}$, and the rate is reduced by

$$g(x)=\frac{1-e^{-x}}{x}=1-\frac x2+\frac{x^2}{6}-\dots$$

The deficit grows in proportion to $T$. For $x=0.5$ and 60 steps the law gives 23.608 photons in place of 30, and a simulation gives 23.599.

The first repair, the carry scheme, adds the new draw to the negative remainder. The targets then form an intact Poisson sequence, and photons that are due wait their turn, one per step. With $Q$ waiting photons and $k$ new ones due in a step (Poisson, $\langle k\rangle=x$, $\langle k^2\rangle=x+x^2$), put $Y=Q+k$, so that $Q'=Y-1+\mathbb 1_{Y=0}$. In the stationary state the mean of this relation gives $\Pr(Y=0)=1-x$, which needs $x<1$. Also $Q'^2=(Y-1)^2-\mathbb 1_{Y=0}$, and since $k$ is independent of $Q$,

$$\langle Q^2\rangle=\langle Q^2\rangle+2x\langle Q\rangle+x+x^2-2\langle Q\rangle-2x+1-(1-x),$$

$$\langle Q\rangle=\frac{x^2}{2(1-x)} .$$

The deficit is now bounded in time: $0.25$ photons for $x=0.5$, against a simulated backlog of $0.2506$ and a count of $29.741$ (law $29.750$). The deficit that grows with $T$ thus comes from discarding the negative remainder, and the bounded backlog from the rule of one photon per step; the exponential target itself is exact.

## The rate and the spectrum

We set $\hbar=c=1$. An unpolarized electron of energy $\varepsilon=\gamma m$, $\gamma\gg1$, moves across a constant field $B$ with angular frequency $\Omega=eB/\gamma m=\chi m/\gamma^2$, where $\chi=\gamma B/B_{\rm cr}$ and $B_{\rm cr}=m^2/e$. It emits a photon $\omega=\xi\varepsilon$; $\varepsilon'=\varepsilon-\omega$ and $\omega'=\omega\varepsilon/\varepsilon'$. The input, taken as given, is the tree-level quasiclassical (Baier–Katkov) rate, summed over final spin and polarization:

$$\frac{dW}{d\omega}=\frac{\alpha\omega}{4\pi^2}\int_{-\infty}^\infty\! dt\,R(t)\int\! d\Omega_{\mathbf n}\,e^{i\omega'(t-\mathbf n\cdot\mathbf r)},\quad R=\frac{\varepsilon^2+\varepsilon'^2}{2\varepsilon'^2}(\mathbf v_1\!\cdot\!\mathbf v_2-1)+\frac{\omega^2}{2\varepsilon'^2\gamma^2},$$

where $t$ and $\mathbf r$ separate two points of the classical orbit. For $\Omega t\ll1$, $\mathbf v_1\cdot\mathbf v_2-1=-\gamma^{-2}-\Omega^2t^2/2$. Since $\omega^2-\varepsilon^2-\varepsilon'^2=-2\varepsilon\varepsilon'$,

$$R=-\frac{\varepsilon}{\varepsilon'\gamma^2}-\frac{\varepsilon^2+\varepsilon'^2}{4\varepsilon'^2}\,\Omega^2t^2 .$$

The chord is $r=(2v/\Omega)\sin(\Omega t/2)$, so $\Phi\equiv\omega'(t-r)=\omega't/2\gamma^2+\omega'\Omega^2t^3/24$. The angular integral is $4\pi\sin(\omega'r)/\omega'r$, which with $e^{i\omega't}$ becomes $(2\pi i/\omega't)(e^{i\Phi}-e^{2i\omega't})$, where $r\simeq t$ is used outside $\Phi$. As $R$ is even, the sine parts survive. The fast term samples $R$ at $t=0$ and gives $2R(0)\int_0^\infty\sin(2\omega't)\,dt/t=\pi R(0)$, so

$$\frac{dW}{d\omega}=\frac{\alpha\varepsilon'}{2\pi\varepsilon}\Big[\pi R(0)-2\int_0^\infty R\sin\Phi\,\frac{dt}{t}\Big].$$

With $t=\gamma s/m$ and $u=\xi/(1-\xi)$ one has $\Phi=us/2+u\chi^2s^3/24$, $\gamma^2\Omega^2t\,dt=\chi^2s\,ds$ and $(\varepsilon^2+\varepsilon'^2)/\varepsilon\varepsilon'=1-\xi+1/(1-\xi)=2+\xi u$. Writing $dW/d\xi=\rho F$ with $\rho=\alpha m/\gamma$,

$$F=\frac1\pi\int_0^\infty\!\sin\Phi\,\frac{ds}{s}-\frac12+\frac{\chi^2}{4\pi}(2+\xi u)\int_0^\infty\! s\sin\Phi\,ds .$$

The substitution $s=2p/(u\chi^2)^{1/3}$ gives $\Phi=zp+p^3/3$ and $\chi^2s\,ds=4p\,dp/z$, with $z=(u/\chi)^{2/3}$. Differentiating and integrating ${\rm Ai}(z)=\pi^{-1}\int_0^\infty\cos\Phi\,dp$ in $z$ yields $-\pi{\rm Ai}'=\int p\sin\Phi\,dp$ and $\int_z^\infty{\rm Ai}=\tfrac12-\pi^{-1}\int\sin\Phi\,dp/p$. The Bessel forms ${\rm Ai}=\pi^{-1}\sqrt{z/3}\,K_{1/3}(\delta)$ and ${\rm Ai}'=-zK_{2/3}(\delta)/\sqrt3\pi$, with $\delta=\tfrac23z^{3/2}$ and $d\delta=\sqrt z\,dz$, then give

$$F=\frac{1}{\sqrt3\pi}\Big[(2+\xi u)K_{2/3}(\delta)-\int_\delta^\infty\! K_{1/3}\Big],\qquad\delta=\frac{2u}{3\chi}.$$

The two forms were tested against each other by contour quadrature; both give $0.982115$ at $\xi=0.1$ in the example. Define $N=\int_0^1F\,d\xi$ and $P=\int_0^1\xi F\,d\xi$, so that $W=\rho N$, the fractional loss rate is $\rho P$ and the power is $\alpha m^2P$. For $\chi\to0$ the Larmor power $\tfrac23\alpha\gamma^4\Omega^2$ requires $P=2\chi^2/3$. In that limit $\xi=3\chi\delta/2$, and the integrals $\int_0^\infty K_{2/3}=\pi$, $\int_0^\infty\delta K_{1/3}\,d\delta=\pi/3$ give $N=\tfrac{3\chi}2(2\pi-\tfrac\pi3)/\sqrt3\pi=5\chi/2\sqrt3$. Both limits were tested at $\chi=10^{-4}$.

The example takes round model values $\varepsilon=5$ GeV, $B=2\times10^5$ T, $T=20$ fs, $\Delta=1$ fs. Then $\gamma=9784.8$, $\chi=9784.8\times2\times10^5/4.4140\times10^9=0.4434$ and $\rho=0.5790$ fs$^{-1}$. Quadrature gives $N=0.51873$ and $P=0.042622$, against classical values $0.63992$ and $0.13104$. Hence $W=0.5790\times0.51873=0.3003$ fs$^{-1}$, $\rho P=0.02468$ fs$^{-1}$ and $\langle\xi\rangle=P/N=0.08217$.

## The soft end and the table

For small $\delta$, $K_\nu=\tfrac12\Gamma(\nu)(\delta/2)^{-\nu}+\tfrac12\Gamma(-\nu)(\delta/2)^\nu+\dots$ At $z=0$, $\int\sin(p^3/3)\,dp/p=\pi/6$ gives $\int_0^\infty{\rm Ai}=1/3$. The terms in $(\delta/2)^{2/3}$ cancel: $2K_{2/3}$ contributes $\Gamma(-\tfrac23)$, and $\int_0^\delta K_{1/3}$ contributes $\tfrac32\Gamma(\tfrac13)=-\Gamma(-\tfrac23)$. With $\delta/2\simeq\xi/3\chi$,

$$F\simeq A\xi^{-2/3}-\tfrac13,\qquad A=\frac{\Gamma(2/3)(3\chi)^{2/3}}{\sqrt3\pi},$$

and the parts of $N$ and $P$ below $\xi_0$ are

$$N_<=3A\xi_0^{1/3}-\tfrac13\xi_0,\qquad P_<=\tfrac34A\xi_0^{4/3}-\tfrac16\xi_0^2 ,$$

with relative corrections of order $\xi_0$, from $(1-\xi)^{2/3}$, and $\delta^2$; the regime is $\xi_0\ll\min(1,\chi)$. With $A=0.30097$ and $\xi_0=10^{-3}$, $N_</N=(0.09029-0.00033)/0.51873=0.1734$, while $P_</P=5.26\times10^{-4}$. Photons below 5 MeV are 17% of the number and carry 0.05% of the energy. The singularity is integrable, so sampling it requires no cutoff.

The naive table stores the cumulative distribution $C(\xi)$ on a uniform grid of spacing $h$ and inverts it linearly, which spreads each bin's probability evenly over the bin. The sampled mean $\sum\Delta C_k(\xi_k+\xi_{k+1})/2$ equals, after summation by parts, one minus the trapezoid sum of $C$, whereas the true mean is $1-\int C\,d\xi$. For a term $c\,\xi^a$ of $C$ the Euler–Maclaurin expansion

$$\sum_{k=1}^nk^a=\zeta(-a)+\frac{n^{a+1}}{a+1}+\frac{n^a}2+O(n^{a-1})$$

shows that the lower end adds $\zeta(-a)\,c\,h^{1+a}$ to the trapezoid sum. The upper end adds no power of $h$, because the derivatives of $C$ vanish like $e^{-\delta}$ at $\xi=1$. With $C\simeq(3A\xi^{1/3}-\xi/3)/N$ and $\zeta(-1)=-1/12$,

$$\delta\langle\xi\rangle=-\zeta(-\tfrac13)\frac{3A}{N}h^{4/3}-\frac{h^2}{36N}.$$

For 400 bins this is $0.27734\times1.7406\times3.393\times10^{-4}-3.3\times10^{-7}=1.635\times10^{-4}$, and the table mean gives $1.6345\times10^{-4}$, or 0.2% of $\langle\xi\rangle$. The mean hides a worse defect in shape: the first bin holds about $1.74\,h^{1/3}\approx0.24$ of the photons and gives them a flat spectrum.

The cure is a variable in which nothing is singular. Put $\delta=w^3$, so that $\xi=aw^3/(1+aw^3)$ with $a=3\chi/2$ and $d\xi/dw=3aw^2/(1+aw^3)^2$. The Bessel series contain the powers $w^{\pm2+6j}$ and $w^{2+6j},w^{4+6j}$, so $w^2F$ is a power series in $w$ with a nonzero constant term, and $C\propto w$ at the soft end. At the hard end $1-C\sim e^{-w^3}$ makes $w(C)$ singular at $C=1$. This is removed by $y=-\ln(1-C)$, for which $w\propto y$ at small $y$ and $w\sim y^{1/3}$ at large $y$. A uniform $C$ makes $y$ exponential, so $y$ is drawn like an optical depth. The table holds $w$ on a uniform grid in $(y,\ln\chi)$, read bilinearly, and $N/\chi$ against $\ln\chi$. Linear interpolation errs by $-\tfrac12w''(y-y_k)(y-y_{k+1})$, with bin average $+h^2w''/12$, so to leading order

$$\delta\langle\xi\rangle=\frac{h^2}{12}\int_0^\infty\frac{d\xi}{dw}\,w''(y)\,e^{-y}dy .$$

For 400 bins up to $y=16$ the law gives $-4.4925\times10^{-6}$ and the table $-4.4932\times10^{-6}$, about 36 times smaller in size than before, and halving the bin number multiplies it by $3.999$. This figure leaves out the interpolation in $\chi$. The full table was tested at the initial $\chi$ on $M=3\times10^5$ samples, whose Kolmogorov–Smirnov distance from $C$ is $0.909/\sqrt M$, below the required $2/\sqrt M$.

## A varying field

If $W$ changes in time, the depth is itself a quadrature. One step contributes $W_k\Delta+W'_k\Delta^2/2+\dots$, so a left sum errs by $-\tfrac\Delta2\sum W'\Delta\to-\tfrac\Delta2[W]_0^T$. About the midpoint the linear term drops, the step contributes $W\Delta+W''\Delta^3/24$, and the error is $-\tfrac{\Delta^2}{24}[W']_0^T$. For a field ramped linearly from zero to $B$ in 20 fs at fixed $\gamma$ the depth is $3.1683$. The left sum errs by $-0.1506$ (law $-0.3003/2=-0.1502$), which raises the survival probability by $e^{0.15}=1.16$; the midpoint sum errs by $2.274\times10^{-4}$ (law $2.276\times10^{-4}$).

## Recoil

Now let each emission change $\gamma\to\gamma(1-\xi)$, collinearly and independently of the others, in constant $B$. Let $f(\gamma,t)$ be the mean of an observable a time $t$ after a start at $\gamma$. Conditioning on the first interval $dt$ gives $f(t+dt)=(1-W dt)f+W dt\,Jf$, where $(Jf)(\gamma)$ averages $f(\gamma(1-\xi))$ over $F/N$. Thus

$$\partial_tf=Lf,\qquad L=W(J-1),$$

with $W$ acting by multiplication. Between emissions $\gamma$ and $W$ are constant, so the event-driven scheme, which advances time by (target depth)$/W$ and then samples $\xi$, realizes this process with no step error. A Chebyshev solution of the equation gives $\langle E(T)\rangle=3.1713$ GeV and $6.196$ photons; the event-driven simulation gives $3.1740\pm0.0019$ GeV and $6.186$. The count exceeds $WT=6.006$ because $W=\alpha m(B/B_{\rm cr})N/\chi$, and $N/\chi$, which starts at $0.51873/0.63992=0.81$ of its classical limit, moves toward that limit as $\chi$ drops.

A scheme with one photon per step and emission probability $q(\gamma)$ has the step operator $U=1-q+qJ=1+(q/W)L$. The Bernoulli scheme takes $q=W\Delta<1$, so $U_B=1+\Delta L$, the explicit Euler step. The discard scheme has $q=1-e^{-W\Delta}$, so $U_D=1+\Delta\,g(W\Delta)L$. Against $V=e^{\Delta L}=1+\Delta L+\tfrac12\Delta^2L^2+\dots$,

$$U_B-V\simeq-\tfrac12\Delta^2L^2,\qquad U_D-V\simeq-\tfrac12\Delta^2(WL+L^2)=-\tfrac12\Delta^2\,WJL,$$

since $W+L=WJ$. The last form is a first emission $WJ$ followed by the change $L$ due to a second one, which is the event the scheme omits. The identity $U^n-V^n=\sum_kU^k(U-V)V^{n-1-k}$ becomes an integral at first order in $\Delta$:

$$\delta_B=-\frac{\Delta T}2L^2e^{TL}f_0,\qquad\delta_D=\delta_B-\frac\Delta2\int_0^Te^{(T-s)L}\,WL\,e^{sL}f_0\,ds .$$

For $f_0=E$ both signs can be read off. $L^2e^{TL}E$ is $d^2\langle E\rangle/dT^2$, positive when the mean loss rate falls with time, so the Bernoulli scheme loses too much energy; its slope $-0.01955$ GeV/fs means a curvature $2\times0.01955/20=1.96\times10^{-3}$ GeV/fs$^2$. In the extra discard term $Le^{sL}E$ is the negative rate of change of the mean energy, so the term is positive, and it carries the total rate $W$. Its slope is $0.18397+0.01955=0.2035$ GeV/fs, ten times larger. At $\Delta=0.05$ fs the step operators give $-0.00098$ and $0.00918$ GeV, within the tested 2% of slope times $\Delta$. At $\Delta=1$ fs they give $-0.0199$ and $0.1752$ GeV, that is 1.1% and 9.6% of the radiated energy $5-3.1713=1.8287$ GeV; the discard value lies 5% below the first-order estimate.

The simulations reproduce their step operators within the four standard errors tested: $3.1522$ against $3.1514$ GeV (Bernoulli), $3.3498$ against $3.3465$ GeV (discard), each $\pm0.0018$. The mean energies of these two and of the event-driven run lie above their references by 0.4 to 1.8 standard errors, and the event-driven photon count lies 2.1 standard errors below its own. These deviations do not establish a table bias. The good mean of the Bernoulli scheme does not extend to the fluctuations of the photon count: at constant rate the count is binomial, with variance $nx(1-x)$ in place of $nx$.

The carry scheme remembers its backlog and has no step operator in $\gamma$ alone. Its simulation gives $3.1884\pm0.0019$ GeV, a bias of $+0.017$ GeV, tested to be under a quarter of the discard bias. It is a tenth of that bias. It is opposite in sign to the Bernoulli bias $-0.0199$ GeV at this step and comparable in size; the two sizes differ by about 1.5 standard errors. It lacks $6.196-6.103=0.09$ photons, while the constant-rate backlog is $0.3003^2/(2\times0.6997)=0.064$. That the rest comes from the rise of $W$ along the run and from depth spent at the old rate after an emission was due is a conjecture.

## The cutoff

A cutoff removes from $L$ the part $L_<$ with $\xi<\xi_0$. Taylor expansion of a smooth $f$ gives

$$L_<f=\rho\int_0^{\xi_0}\!F\,[f(\gamma-\xi\gamma)-f(\gamma)]\,d\xi=-\rho P_<\,\gamma f'+\tfrac12\rho\,\tfrac37A\xi_0^{7/3}\gamma^2f''+\dots,$$

because $\int_0^{\xi_0}\xi^2A\xi^{-2/3}d\xi=\tfrac37A\xi_0^{7/3}$. The term $N_<\propto\xi_0^{1/3}$ cancels in the bracket. It biases the photon count, while electron observables shift as $\xi_0^{4/3}$. At $\xi_0=10^{-3}$ and $2\times10^{-3}$ the final energy rises by $8.06\times10^{-4}$ and $2.02\times10^{-3}$ GeV, an exponent $1.325$. The shortfall from $4/3$ has the sign and size of the term $-\xi_0^2/6$, which at the initial $\chi$ lowers $P_<$ by 0.74% and 1.17% and the exponent by $0.006$. Restoring the first term as a continuous drag $\dot\gamma=-\rho P_<\gamma$ leaves the diffusion term: $1.8\times10^{-8}$ and $9.1\times10^{-8}$ GeV, exponent $2.325$ against $7/3$.

The same cancellation governs how cutoff and step interact. $L$ changes by order $\xi_0^{4/3}$ and $W$ by order $\xi_0^{1/3}$, so $\delta_B$ should barely move and $\delta_D$ should fall. With $\xi_0=10^{-3}$ the step bias, each taken relative to its own continuous-time process, is multiplied by $0.9994$ (Bernoulli) and $0.8099$ (discard). In the discard scheme a soft photon uses up the one emission of its step and blocks a hard one.

Without drag, the discard scheme therefore has a best cutoff. At fixed $\gamma$ its loss rate is $\rho P_>\,g(x)$ with $P_>=P-P_<$, $x=\rho(N-N_<)\Delta$. Since $dP_>/d\xi_0=-\xi_0F$, $dx/d\xi_0=-\rho\Delta F$ and $-g'/g=1/x-1/(e^x-1)=\tfrac12-\tfrac x{12}+\dots$, the logarithmic derivative is $F[-\xi_0/P_>-\rho\Delta\,g'/g]$. The factor $F$ drops out, and

$$\xi^*=\rho\Delta P_>\Big[\frac1x-\frac1{e^x-1}\Big]\;\to\;\tfrac12\rho P\Delta\quad(x\ll1),$$

half the mean fractional loss per step. For small $x$ the retained fraction of the loss is $1-x/2-P_</P$, so the gain over no cutoff is $\tfrac12\rho\Delta\,3A\xi_0^{1/3}-\tfrac34A\xi_0^{4/3}/P$. Using $1/P=\rho\Delta/2\xi^*$, it is $\tfrac32\rho\Delta A\xi_0^{1/3}(1-\xi_0/4\xi^*)$, which equals $\tfrac98\rho A\Delta\,\xi^{*1/3}$ at the optimum and vanishes at $4\xi^*$. As $\xi^*\propto\Delta$, the gain scales as $\Delta^{4/3}$ and is a shrinking share of the bias $x/2$. At $\Delta=0.01$ fs numerical maximization gives $\xi^*=1.2333\times10^{-4}$ (limit $1.2339\times10^{-4}$), and the missing loss falls from $1.500\times10^{-3}$ to $1.403\times10^{-3}$, a gain of $9.73\times10^{-5}$ (limit $9.76\times10^{-5}$). At $\Delta=1$ fs, $\xi^*=0.01180$ against the limit $0.02468/2=0.01234$, a photon energy of 59 MeV, and the missing loss falls from $0.1362$ to $0.0990$. The small-step gain $0.0453$ overestimates the true $0.0372$ by 22%, so the limit is rough at $x=0.3$. Over the full run the bias in the final energy is $0.1752$ GeV without cutoff, $0.1198$ GeV at $\xi^*$ and $0.1789$ GeV at $4\xi^*$. Two thirds of the bias remain, and more than the 37% of photons lying below $\xi=10^{-2}$ are lost.

The scheme that follows resolves emissions inside the step, drawing a new target and updating $W$ after each photon, accumulates depth with midpoint fields, and samples from the $w(y)$ table. A cutoff then serves to save storage and is paired with the drag. The parts were tested separately (the midpoint sum at fixed $\gamma$, the drag in the operator equation), not in combination.

## Where the model stops

The reference $e^{TL}$ is a solution of the jump model and omits spin, pair creation, the angular spread of the photons and the overlap of successive emissions. The last is measured by the formation time, defined here by setting the cubic phase to one: $\tau_f=(\gamma/m)(24/u\chi^2)^{1/3}$. Treating emissions as separate instantaneous events is secure when $W\tau_f\ll1$, since another emission is then unlikely to change $\gamma$ while a photon forms. The numerical output gives $\tau_f=0.289$, $0.625$ and $1.347$ fs and $W\tau_f=0.087$, $0.188$ and $0.405$ at $\xi=10^{-2},10^{-3},10^{-4}$. The softest 8% of the photons form over more than one step and more than 0.4 of the mean waiting time, so their number and timing lie outside the secure range of the model, though they carry $2.5\times10^{-5}$ of the radiated power. The expansion in $\Omega t$ fails at $\Omega\tau_f=(24\chi/u\gamma^3)^{1/3}\sim1$, here $\xi\sim24\times0.4434/9784.8^3\approx10^{-11}$, below which the law $3A\xi^{1/3}/N$ places about $4\times10^{-4}$ of the photons. In a field that varies on a time $t_B$ the constant-field spectrum, and with it the $\xi^{-2/3}$ law, requires $\tau_f\ll t_B$, which sets a physical lower limit on $\xi$ that no choice of table or step can move.

## Calculated quantities

```
input: E0 = 5.0 GeV, B = 2.0e+05 T, T = 20.0 fs, dt = 1.0 fs
Bcr = 4.4140e+09 T, gamma0 = 9784.8, chi0 = 0.4434
alpha m/gamma0 = 0.5790 1/fs
F(xi=0.1): time integral 0.982115, Bessel 0.982115
N = 0.51873, P = 0.042622, mean xi = 0.08217, A = 0.30097
classical N = 0.63992, classical P = 0.13104
W = 0.3003 1/fs, x = W dt = 0.3003, loss rate = 0.02468 1/fs
xi0=1e-04: N</N = 0.0807 (law 0.0807), P</P = 2.454e-05 (law 2.454e-05)
   formation time = 1.347 fs, W*tau_f = 0.405
xi0=1e-03: N</N = 0.1734 (law 0.1734), P</P = 5.255e-04 (law 5.257e-04)
   formation time = 0.625 fs, W*tau_f = 0.188
xi0=1e-02: N</N = 0.3680 (law 0.3686), P</P = 1.098e-02 (law 1.102e-02)
   formation time = 0.289 fs, W*tau_f = 0.087
zeta(-1/3) = -0.27734; tables with 400 bins, ymax = 16.0
bias of mean xi, uniform xi: 1.6345e-04 (law 1.6346e-04)
bias of mean xi, w(y): -4.4932e-06 (law -4.4925e-06), ratio on halving 3.999
samples M = 300000, KS distance*sqrt(M) = 0.909
x = 0.5, 60 steps: discard count 23.599 (law 23.608)
   carry count 29.741 (law 29.750), backlog 0.2506 (law 0.2500)
ramp depth 3.1683; left error -0.1506 (law -0.1502)
   midpoint error 2.274e-04 (law 2.276e-04)
backward equation: <E(T)> = 3.1713 GeV, photons = 6.196
step operator: Bernoulli 3.1514 GeV; discard 3.3465 GeV, photons 5.305
MC event: <E(T)> = 3.1740 +- 0.0019 GeV, photons 6.186
MC bernoulli: <E(T)> = 3.1522 +- 0.0018 GeV, photons 6.185
MC discard: <E(T)> = 3.3498 +- 0.0018 GeV, photons 5.307
MC carry: <E(T)> = 3.1884 +- 0.0019 GeV, photons 6.103
first-order slopes: Bernoulli -0.01955, discard 0.18397 GeV/fs
dt = 1.0 fs: bias Bernoulli -0.01988, discard 0.17516 GeV
dt = 0.5 fs: bias Bernoulli -0.00986, discard 0.08979 GeV
dt = 0.25 fs: bias Bernoulli -0.00491, discard 0.04544 GeV
dt = 0.05 fs: bias Bernoulli -0.00098, discard 0.00918 GeV
cutoff bias xi0=1e-3, 2e-3: 8.062e-04, 2.020e-03 GeV, exponent 1.325
with drift restored: 1.813e-08, 9.081e-08 GeV, exponent 2.325
step bias with/without cutoff 1e-3: Bernoulli 0.9994, discard 0.8099
dt = 0.01 fs: xi* = 1.2333e-04 (condition 1.2333e-04, small-dt 1.2339e-04)
   missing loss 1.5002e-03 -> 1.4029e-03, gain 9.733e-05 (small-dt 9.760e-05)
dt = 1.0 fs: xi* = 1.1798e-02 (condition 1.1798e-02, small-dt 1.2339e-02)
   missing loss 1.3620e-01 -> 9.8975e-02, gain 3.723e-02 (small-dt 4.530e-02)
cutoff photon energy xi* E0 = 0.0590 GeV
discard total bias: none 0.1752, xi* 0.1198, 4 xi* 0.1789 GeV
```
